**Zero-energy transmission of Hückel azulene contacted at carbons 1 and 3**

For hopping strength t and equal wide-band contacts of width Γ, the bare Green function is G13(0) = −1/(2t) and the transmission is T(0) = Γ²/(4t² + Γ²). The program asserts the path expansion against matrix inversion for random hoppings at several energies, and the exact determinants 2 (seven-membered ring) and −4 (azulene), in units of the hopping. It also asserts that G13(0) is proportional to the bridge hopping, vanishes when the bridge is cut, and vanishes in naphthalene. The closed form for T(0) is compared with wave matching to explicit chain leads at three contact widths. For t = 2.5 eV and Γ = 0.2 eV the output gives T(0) = 1.60 × 10⁻³, or 124 nS, with no transmission zero in the Hückel gap. A Pariser–Parr–Pople Hartree–Fock estimate lowers T(0) to about 3 per cent of that value and places two transmission zeros inside its wider gap, neither of them at zero energy.

## Numerical check

```python
# Result under test: Hueckel azulene contacted at C1 and C3 has the bare
# Green function G13(0) = -1/(2t) and transmission T(0) = Gam^2/(4t^2+Gam^2).
# The only surviving path, 1-2-3, omits the seven-membered ring, whose
# determinant is nonzero; the other two paths vanish at E = 0.
# Symbols: t hopping strength (H = -t*A), A adjacency matrix, E energy from
# the carbon on-site level, Gam width of each wide-band contact,
# r bridge hopping (bond 3a-8a) divided by t, x = -E/t.
# Site order: C1 C2 C3 C3a C4 C5 C6 C7 C8 C8a = indices 0..9.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eig

NAMES = ["1", "2", "3", "3a", "4", "5", "6", "7", "8", "8a"]
C1, C3 = 0, 2


def perimeter_with_bridge(a, b, bridge=1.0, perimeter=None):
    """Ten-atom ring with one bridge bond between sites a and b."""
    w = np.ones(10) if perimeter is None else perimeter
    m = np.zeros((10, 10))
    for i in range(10):
        j = (i + 1) % 10
        m[i, j] = m[j, i] = w[i]
    m[a, b] = m[b, a] = bridge
    return m


def simple_paths(m, start, end):
    found, stack = [], [[start]]
    while stack:
        path = stack.pop()
        if path[-1] == end:
            found.append(path)
            continue
        for k in range(len(m)):
            if m[path[-1], k] != 0 and k not in path:
                stack.append(path + [k])
    return sorted(found, key=len)


def omitted_det(m, path):
    rest = [k for k in range(len(m)) if k not in path]
    return np.linalg.det(m[np.ix_(rest, rest)])


def path_sum(m, start, end):
    total = 0.0
    for p in simple_paths(m, start, end):
        weight = np.prod([-m[u, v] for u, v in zip(p[:-1], p[1:])])
        total += weight * omitted_det(m, p)
    return total / np.linalg.det(m)


def bare_green(h, energy):
    return np.linalg.inv(energy * np.eye(len(h)) - h)


def transmission(h, energy, gam):
    m = energy * np.eye(len(h)) - h.astype(complex)
    m[C1, C1] += 0.5j * gam
    m[C3, C3] += 0.5j * gam
    return gam**2 * abs(np.linalg.inv(m)[C1, C3])**2


def transmission_zeros(h, limit):
    """Real energies at which the C1,C3 minor of E - H vanishes."""
    hm = np.delete(np.delete(h, C1, 0), C3, 1)
    im = np.delete(np.delete(np.eye(len(h)), C1, 0), C3, 1)
    num, den = eig(hm, im, right=False, homogeneous_eigvals=True)
    ok = abs(den) * limit > abs(num)
    vals = num[ok] / den[ok]
    return np.sort(vals[abs(vals.imag) < 1e-7].real)


t, gam = 2.5, 0.2            # eV, chosen round parameters
A = perimeter_with_bridge(3, 9)
H = -t * A
G = bare_green(H, 0.0)

# Exact integer determinants and the symbolic numerator
A_exact = sp.Matrix(10, 10, lambda i, j: int(A[i, j]))
ring7 = list(range(3, 10))
det_ring = A_exact.extract(ring7, ring7).det(method="berkowitz")
det_all = A_exact.det(method="berkowitz")
assert det_ring == 2 and det_all == -4
x = sp.symbols("x")
minor = (x * sp.eye(10) - A_exact).minor_submatrix(C3, C1)
numerator = sp.expand(minor.det(method="berkowitz"))
derived = (x**7 + x**6 - 7*x**5 - 4*x**4 + 14*x**3
           + 3*x**2 - 6*x - 2)
assert sp.expand(numerator - derived) == 0

# Path expansion against inversion, with random hoppings and energies
rng = np.random.default_rng(7)
for energy in (0.0, 0.13, -0.21, 0.77):
    w = rng.uniform(0.6, 1.4, 10)
    b = rng.uniform(0.6, 1.4)
    h = -perimeter_with_bridge(3, 9, b, w)
    g = bare_green(h, energy)
    s = path_sum(energy * np.eye(10) - h, C1, C3)
    assert abs(s - g[C1, C3]) < 1e-9 * (1 + abs(g[C1, C3]))
    # zero-energy closed forms for unequal positive hoppings
    g0 = bare_green(h, 0.0)
    pq = np.prod(w[0::2]) + np.prod(w[1::2])
    assert abs(np.linalg.det(-h) + pq**2) < 1e-10
    ring_product = b * np.prod(w[3:9])
    formula = -2 * w[0] * w[1] * ring_product / pq**2
    assert abs(g0[C1, C3] - formula) < 1e-10
    assert abs(g0[C1, C1] * g0[C3, C3] - g0[C1, C3]**2) < 1e-10

# Three paths and what each one omits
paths = simple_paths(A, C1, C3)
dets = [omitted_det(A, p) for p in paths]
assert len(paths) == 3
assert np.allclose(dets, [2, 0, 0], atol=1e-12)
assert abs(G[C1, C3] + 1 / (2 * t)) < 1e-12
assert abs(G[C1, C1] - 1 / (2 * t)) < 1e-12

# Cause: open the seven-ring, or move the bridge to make naphthalene
bridge_values = {}
for r in (0.0, 0.5, 0.8, 1.0):
    hr = -t * perimeter_with_bridge(3, 9, r)
    gr = bare_green(hr, 0.0)
    assert abs(gr[C1, C3] + r / (2 * t)) < 1e-12
    assert abs(gr[C1, C1] - r / (2 * t)) < 1e-12
    s = gam * r / (2 * t)
    bridge_values[r] = transmission(hr, 0.0, gam)
    assert abs(bridge_values[r] - s**2 / (1 + s**2)) < 1e-12
H_naph = -t * perimeter_with_bridge(4, 9)
g_naph = bare_green(H_naph, 0.0)[C1, C3]
assert abs(g_naph) < 1e-12


def wave_matching(h, width, lead_hop):
    """T at E = 0 from waves in two explicit semi-infinite chains."""
    c = np.sqrt(width * lead_hop / 2)
    phase = np.exp(0.5j * np.pi)
    m = np.zeros((12, 12), complex)   # 10 amplitudes, reflected, passed
    rhs = np.zeros(12, complex)
    m[:10, :10] = -h
    m[C1, 10] = c
    rhs[C1] = -c
    m[C3, 11] = c
    m[10, C1], m[10, 10] = c, -lead_hop / phase
    rhs[10] = lead_hop * phase
    m[11, C3], m[11, 11] = c, -lead_hop / phase
    sol = np.linalg.solve(m, rhs)
    assert abs(abs(sol[10])**2 + abs(sol[11])**2 - 1) < 1e-10
    return abs(sol[11])**2


for width in (0.2, 1.0, 4.0):
    closed = width**2 / (4 * t**2 + width**2)
    assert abs(wave_matching(H, width, 6.0) - closed) < 1e-10
T0 = transmission(H, 0.0, gam)
T_wave = wave_matching(H, gam, 6.0)

# Frontier levels and transmission zeros
levels = np.linalg.eigvalsh(H)
homo, lumo = levels[4], levels[5]
assert homo < 0 < lumo
zeros = transmission_zeros(H, 20.0)
poly_roots = np.roots([float(c) for c in sp.Poly(derived, x).all_coeffs()])
real_roots = np.sort(-t * poly_roots[abs(poly_roots.imag) < 1e-7].real)
assert len(zeros) == len(real_roots)
assert np.allclose(zeros, real_roots, atol=1e-6)
assert not np.any((zeros > homo) & (zeros < lumo))
nearest = zeros[np.argmin(abs(zeros))]
assert transmission(H, nearest, gam) < 1e-12
midgap = 0.5 * (homo + lumo)

# Thermal average with the Fermi level at E = 0
kT = sc.k * 300 / sc.e


def thermal_average(points):
    e = np.linspace(-20 * kT, 20 * kT, points)
    weight = 1 / (4 * kT * np.cosh(e / (2 * kT))**2)
    return trapezoid([transmission(H, v, gam) for v in e] * weight, e)


T300, T300_fine = thermal_average(401), thermal_average(801)
assert abs(T300 - T300_fine) < 1e-6 * T300

# Second-neighbour hopping of either sign
t2 = 0.1
second = ((A @ A > 0) & (A == 0)).astype(float)
np.fill_diagonal(second, 0.0)
T_plus = transmission(H - t2 * second, 0.0, gam)
T_minus = transmission(H + t2 * second, 0.0, gam)

# Electron repulsion: Pariser-Parr-Pople restricted Hartree-Fock
bond, U = 0.140, 11.0        # nm, eV, round parameters
xy = np.zeros((10, 2))
for n, sites, side in ((7, [3, 4, 5, 6, 7, 8, 9], 1),
                       (5, [3, 2, 1, 0, 9], -1)):
    centre = bond / (2 * np.tan(np.pi / n))
    radius = bond / (2 * np.sin(np.pi / n))
    for k, site in enumerate(sites):
        angle = np.pi + np.pi / n + 2 * np.pi * k / n
        xy[site] = [side * (centre + radius * np.cos(angle)),
                    radius * np.sin(angle)]
dist = np.linalg.norm(xy[:, None] - xy[None, :], axis=2)
assert np.allclose(dist[A > 0], bond)
assert np.min(dist[(A == 0) & ~np.eye(10, dtype=bool)]) > 1.3 * bond
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # eV nm
gamma = U / np.sqrt(1 + (U * dist / coulomb)**2)
np.fill_diagonal(gamma, 0.0)


def density(f):
    v = np.linalg.eigh(f)[1][:, :5]
    return 2 * v @ v.T


def fock(p):
    excess = np.diag(p) - 1
    return (H + np.diag(0.5 * U * excess + gamma @ excess)
            - 0.5 * p * gamma)


P = density(H)
for _ in range(5000):
    P_new = density(fock(P))
    residual = np.max(abs(P_new - P))
    if residual < 1e-11:
        break
    P = 0.7 * P + 0.3 * P_new
assert residual < 1e-9
F = fock(P)
f_levels = np.linalg.eigvalsh(F)
f_homo, f_lumo = f_levels[4], f_levels[5]
f_zeros = transmission_zeros(F, 40.0)
f_gap_zeros = f_zeros[(f_zeros > f_homo) & (f_zeros < f_lumo)]
T_ppp = transmission(F, 0.0, gam)
f_mid = 0.5 * (f_homo + f_lumo)

G_quantum = 2 * sc.e**2 / sc.h * 1e9                 # nS
print(f"hopping t = {t:.2f} eV")
print(f"contact width Gamma = {gam:.2f} eV")
for p, d in zip(paths, dets):
    label = "-".join(NAMES[k] for k in p)
    print(f"path {label}: bonds {len(p)-1}, omitted det {d+0.0:.3f}")
print(f"det A, seven-ring = {det_ring}")
print(f"det A, azulene = {det_all}")
print(f"numerator N(x) = {numerator}")
print(f"G13(0) = {G[C1, C3]:.4f} 1/eV")
print(f"G11(0) = {G[C1, C1]:.4f} 1/eV")
print(f"naphthalene |G13(0)| = {abs(g_naph):.1e} 1/eV")
print(f"T(0), matrix inversion = {T0:.6e}")
print(f"T(0), wave matching = {T_wave:.6e}")
print(f"conductance quantum 2e^2/h = {G_quantum:.1f} nS")
print(f"conductance at E=0 = {G_quantum*T0:.2f} nS")
for r, value in bridge_values.items():
    print(f"T(0) with bridge ratio r={r:.1f}: {value:.4e}")
print(f"Hueckel HOMO = {homo:.4f} eV")
print(f"Hueckel LUMO = {lumo:.4f} eV")
print(f"Hueckel midgap = {midgap:.4f} eV")
print(f"T at Hueckel midgap = {transmission(H, midgap, gam):.4e}")
print("transmission zeros (eV): "
      + ", ".join(f"{z:.4f}" for z in zeros))
print(f"zero nearest to E=0: {nearest:.4f} eV")
for e in (-0.5, 0.5):
    print(f"T at E={e:+.1f} eV: {transmission(H, e, gam):.4e}")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"thermal T at 300 K = {T300_fine:.6e}")
print(f"shift on mesh doubling = {abs(T300_fine-T300):.1e}")
print(f"second-neighbour strength t2 = {t2:.2f} eV")
print(f"T(0), second hopping -t2: {T_plus:.4e}")
print(f"T(0), second hopping +t2: {T_minus:.4e}")
print(f"PPP bond length = {bond:.3f} nm, U = {U:.1f} eV")
print(f"PPP HOMO = {f_homo:.3f} eV, LUMO = {f_lumo:.3f} eV")
print(f"PPP T(0) = {T_ppp:.4e}")
print(f"PPP T(0) / Hueckel T(0) = {T_ppp/T0:.4f}")
print(f"PPP midgap = {f_mid:.3f} eV")
print(f"PPP T at midgap = {transmission(F, f_mid, gam):.4e}")
print(f"PPP zeros inside gap: {len(f_gap_zeros)}")
print("PPP gap zeros (eV): "
      + (", ".join(f"{z:.3f}" for z in f_gap_zeros) or "none"))
print(f"PPP density residual = {residual:.1e}")
print("no test failed")
```

Output:

```
hopping t = 2.50 eV
contact width Gamma = 0.20 eV
path 1-2-3: bonds 2, omitted det 2.000
path 1-8a-3a-3: bonds 3, omitted det 0.000
path 1-8a-8-7-6-5-4-3a-3: bonds 8, omitted det 0.000
det A, seven-ring = 2
det A, azulene = -4
numerator N(x) = x**7 + x**6 - 7*x**5 - 4*x**4 + 14*x**3 + 3*x**2 - 6*x - 2
G13(0) = -0.2000 1/eV
G11(0) = 0.2000 1/eV
naphthalene |G13(0)| = 0.0e+00 1/eV
T(0), matrix inversion = 1.597444e-03
T(0), wave matching = 1.597444e-03
conductance quantum 2e^2/h = 77480.9 nS
conductance at E=0 = 123.77 nS
T(0) with bridge ratio r=0.0: 0.0000e+00
T(0) with bridge ratio r=0.5: 3.9984e-04
T(0) with bridge ratio r=0.8: 1.0230e-03
T(0) with bridge ratio r=1.0: 1.5974e-03
Hueckel HOMO = -1.1931 eV
Hueckel LUMO = 1.0010 eV
Hueckel midgap = -0.0961 eV
T at Hueckel midgap = 1.9468e-03
transmission zeros (eV): -4.5340, -3.1174, -2.5000, 1.1126, 1.1767, 4.5048, 5.8573
zero nearest to E=0: 1.1126 eV
T at E=-0.5 eV: 5.4773e-03
T at E=+0.5 eV: 6.4747e-04
kT at 300 K = 0.02585 eV
thermal T at 300 K = 1.606640e-03
shift on mesh doubling = 7.7e-15
second-neighbour strength t2 = 0.10 eV
T(0), second hopping -t2: 2.6086e-03
T(0), second hopping +t2: 9.9064e-04
PPP bond length = 0.140 nm, U = 11.0 eV
PPP HOMO = -3.755 eV, LUMO = 3.534 eV
PPP T(0) = 4.8949e-05
PPP T(0) / Hueckel T(0) = 0.0306
PPP midgap = -0.110 eV
PPP T at midgap = 5.4377e-05
PPP zeros inside gap: 2
PPP gap zeros (eV): 2.229, 3.511
PPP density residual = 9.5e-12
no test failed
```
